**Coulomb capture radius at 300 K in an insulator of permittivity 4**

The capture radius r_c = e²/(4π ε₀ ε_r kT) is the distance at which an electron and a fixed charge +e attract with energy kT; here it is 13.93 nm. ε_r is the relative permittivity, D the diffusion constant and μ the mobility. The program asserts that this formula agrees with a root found from the integrated Coulomb force. It compares three-dimensional Brownian paths with the escape formula at three starting distances, and a numerical solution of the steady drift-diffusion equation with the capture rate for a small and a large sink. For the small sink the rate equals eμ/(ε₀ ε_r), or 9.05 × 10⁻⁶ cm³/s. Further assertions cover the cross-section, the saddle in an applied field and the image-charge sum for a film. The output shows that a field of 1 MV/cm brings the saddle in to 1.90 nm, and that the electrodes of a 100 nm film reduce the zero-field radius to 11.69 nm when the centre and the electron both lie in the film's middle plane. Toward an electrode the radius is different, because the electron's own image energy varies there.

## Check in Python

```python
# Result under test: an electron and a fixed charge +e in an insulator attract
# with energy kT at r_c = e^2/(4 pi eps0 eps_r kT), about 14 nm for eps_r = 4
# and T = 300 K. For diffusive motion and a sink much smaller than r_c,
# r_c also sets the escape probability, exp(-r_c/r), and the capture rate
# coefficient, K = 4 pi D r_c = e mu/eps.
# Symbols: D diffusion constant, mu mobility, eps = eps0 eps_r.
# Lengths are in nm and energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k0

# Inputs: rough values for a silica-like amorphous oxide; the carrier density
# is only an illustration, far above that of ordinary oxide leakage
eps_r = 4.0
temperature = 300.0          # K
hot_temperature = 400.0      # K
mobility = 20.0              # cm2/Vs
mass_ratio = 0.5             # effective mass / electron mass
thickness = 100.0            # nm, film between two metal electrodes
field_MV_cm = 1.0            # working field
breakdown_MV_cm = 10.0       # rough breakdown field
trap_density = 1e16          # cm^-3
carrier_density = 1e14       # cm^-3
optical_eps = 2.1            # permittivity if the lattice cannot follow
phonon_energy = 0.06         # eV, a slow polar lattice vibration

e = const.e
kT = const.k * temperature / e
coulomb_vacuum = e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
coulomb = coulomb_vacuum / eps_r


def force(r):
    """Attractive force in eV/nm at distance r."""
    return coulomb / r**2


# Capture radius: derived formula against the integrated force
r_c = coulomb / kT


def work_to_remove(r):
    return quad(force, r, np.inf)[0]


r_root = brentq(lambda r: work_to_remove(r) - kT, 2.0, 100.0)
assert abs(r_root / r_c - 1) < 1e-6
assert abs(r_c - 14.0) < 0.5

# Escape probability: Brownian paths in three dimensions
rng = np.random.default_rng(7)
sink, outer = 1.5, 150.0
walkers = 8000


def simulated_escape(start):
    position = np.zeros((walkers, 3))
    position[:, 0] = start
    escaped = 0
    while len(position):
        r = np.sqrt((position**2).sum(axis=1))
        spread = 0.05 * r                    # rms step along each axis
        drift = 0.5 * spread**2 * force(r) / kT
        position = position * (1 - drift / r)[:, None]
        position += spread[:, None] * rng.standard_normal(position.shape)
        r = np.sqrt((position**2).sum(axis=1))
        escaped += np.count_nonzero(r >= outer)
        position = position[(r > sink) & (r < outer)]
    return escaped / walkers


def formula_escape(r):
    bottom = np.exp(-r_c / sink)
    return (np.exp(-r_c / r) - bottom) / (np.exp(-r_c / outer) - bottom)


escape_rows = []
for multiple in (0.5, 1.0, 2.0):
    simulated = simulated_escape(multiple * r_c)
    expected = formula_escape(multiple * r_c)
    # sampling error is about 0.006; finite steps add a few thousandths
    assert abs(simulated - expected) < 0.02
    escape_rows.append((multiple, simulated, expected,
                        np.exp(-1 / multiple)))

# Capture rate: steady diffusion and drift solved on a radial grid
diffusion = mobility * kT                    # cm2/s


def numerical_rate(sink_radius, far_radius):
    """Inward flow in cm3/s for unit density at far_radius."""
    r = np.geomspace(sink_radius, far_radius, 5000)
    middle = 0.5 * (r[1:] + r[:-1])
    gradient = middle**2 / np.diff(r)
    pull = middle**2 * force(middle) / kT
    up, low = gradient + pull / 2, gradient - pull / 2
    bands = np.zeros((3, len(r)))
    bands[0, 2:] = up[1:]
    bands[1, 1:-1] = -(low[1:] + up[:-1])
    bands[2, :-2] = low[:-1]
    bands[1, 0] = bands[1, -1] = 1.0
    rhs = np.zeros(len(r))
    rhs[-1] = 1.0
    density = solve_banded((1, 1), bands, rhs)
    flow = up * density[1:] - low * density[:-1]
    return 4 * np.pi * diffusion * flow[len(flow) // 2] * 1e-7**1


rate_formula = e * mobility * 1e-4 / (const.epsilon_0 * eps_r) * 1e6
far = 1e5
rate_small_sink = numerical_rate(sink, far)
large_sink = 10.0
rate_large_sink = numerical_rate(large_sink, far)
for radius, rate in ((sink, rate_small_sink), (large_sink, rate_large_sink)):
    expected = rate_formula / (1 - np.exp(r_c / far - r_c / radius))
    assert abs(rate / expected - 1) < 1e-3
assert abs(rate_small_sink / rate_formula - 1) < 1e-3

# Cross-section and the condition for diffusive motion
mass = mass_ratio * const.m_e
speed = np.sqrt(3 * const.k * temperature / mass)            # m/s
free_path = speed * mobility * 1e-4 * mass / e * 1e9         # nm
cross_section = rate_small_sink / (speed * 100)              # cm2
sigma_formula = 4 * np.pi / 3 * free_path * r_c * 1e-14      # cm2
disk = np.pi * r_c**2 * 1e-14                                # cm2
assert abs(cross_section / sigma_formula - 1) < 1e-3
assert free_path < 0.1 * r_c
wave_length_reduced = const.hbar / (mass * speed) * 1e9      # nm

# Applied field: position and height of the saddle on the downhill side
field = field_MV_cm * 0.1                                    # V/nm
saddle = np.sqrt(coulomb / field)
lowering = 2 * field * saddle
top = minimize_scalar(lambda x: coulomb / x + field * x,
                      bounds=(0.1, 50.0), method="bounded",
                      options={"xatol": 1e-9})
assert abs(top.x / saddle - 1) < 1e-4
assert abs(top.fun / lowering - 1) < 1e-8
field_limit = kT / r_c                                       # V/nm
top_limit = minimize_scalar(lambda x: coulomb / x + field_limit * x,
                            bounds=(1.0, 100.0), method="bounded",
                            options={"xatol": 1e-9})
assert abs(top_limit.x / r_c - 1) < 1e-4

# Electrodes: centre and electron both in the middle plane of the film
image_number = np.arange(1, 4002)
image_sign = (-1.0)**image_number


def film_energy(r):
    terms = image_sign / np.hypot(r, image_number * thickness)
    total = terms.sum() - 0.5 * terms[-1]    # mean of last two partial sums
    return coulomb * (1 / r + 2 * total)


odd = np.arange(1, 200, 2)
mode_energy = coulomb * 4 / thickness * k0(odd * np.pi * r_c / thickness).sum()
assert abs(film_energy(r_c) / mode_energy - 1) < 1e-5
r_film = brentq(lambda r: film_energy(r) - kT, 2.0, 50.0)

# Other neglected effects
r_hot = r_c * temperature / hot_temperature
kT_hot = const.k * hot_temperature / e
r_hot_root = brentq(lambda r: work_to_remove(r) - kT_hot, 2.0, 100.0)
assert abs(r_hot_root / r_hot - 1) < 1e-6
r_three_halves = brentq(lambda r: work_to_remove(r) - 1.5 * kT, 2.0, 100.0)
r_optical = coulomb_vacuum / (optical_eps * kT)
sphere_cm3 = 4 * np.pi / 3 * (r_c * 1e-7)**3
diffusion_time = (r_c * 1e-7)**2 / diffusion * 1e12          # ps
lattice_period = const.h / (phonon_energy * e) * 1e12        # ps
assert diffusion_time > 10 * lattice_period

print(f"relative permittivity: {eps_r:.1f}")
print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT:.5f} eV")
print(f"e^2/(4 pi eps0): {coulomb_vacuum:.4f} eV nm")
print(f"same divided by permittivity: {coulomb:.4f} eV nm")
print(f"capture radius, formula: {r_c:.2f} nm")
print(f"capture radius, force integral: {r_root:.2f} nm")
print(f"capture radius in vacuum: {coulomb_vacuum / kT:.1f} nm")
print(f"radius with 3kT/2 criterion: {r_three_halves:.2f} nm")
print(f"Brownian test: sink {sink:.1f} nm, outer sphere {outer:.0f} nm")
print(f"Brownian paths per start: {walkers}")
print("escape: start/r_c, simulated, formula, formula to infinity")
for row in escape_rows:
    print(f"  {row[0]:.1f}  {row[1]:.3f}  {row[2]:.3f}  {row[3]:.3f}")
print(f"mobility (rough): {mobility:.0f} cm2/Vs")
print(f"diffusion constant: {diffusion:.3f} cm2/s")
print(f"capture rate e mu/eps: {rate_formula:.3e} cm3/s")
print(f"rate solved, sink {sink:.1f} nm: {rate_small_sink:.3e} cm3/s")
print(f"rate solved, sink {large_sink:.0f} nm: {rate_large_sink:.3e} cm3/s")
print(f"effective mass (rough): {mass_ratio:.1f} electron masses")
print(f"rms thermal speed: {speed * 100:.2e} cm/s")
print(f"mean free path: {free_path:.2f} nm")
print(f"cross-section from solved rate: {cross_section:.2e} cm2")
print(f"disk area pi r_c^2: {disk:.2e} cm2")
print(f"cross-section / disk area: {cross_section / disk:.3f}")
print(f"reduced thermal wavelength: {wave_length_reduced:.2f} nm")
print(f"wavenumber x free path: {free_path / wave_length_reduced:.2f}")
print(f"working field: {field_MV_cm:.1f} MV/cm")
print(f"breakdown field (rough): {breakdown_MV_cm:.0f} MV/cm")
print(f"saddle distance at working field: {saddle:.2f} nm")
print(f"barrier lowering at working field: {lowering:.3f} eV")
print(f"field putting saddle at r_c: {field_limit * 10:.4f} MV/cm")
print(f"film thickness: {thickness:.0f} nm")
print(f"attraction at r_c along middle plane / kT: {film_energy(r_c) / kT:.3f}")
print(f"capture radius along middle plane: {r_film:.2f} nm")
print(f"capture radius at {hot_temperature:.0f} K: {r_hot:.2f} nm")
print(f"optical permittivity (rough): {optical_eps:.1f}")
print(f"radius with optical permittivity: {r_optical:.1f} nm")
print(f"diffusion time r_c^2/D: {diffusion_time:.2f} ps")
print(f"lattice vibration energy (rough): {phonon_energy:.2f} eV")
print(f"lattice vibration period: {lattice_period:.3f} ps")
print(f"trap density: {trap_density:.0e} cm^-3")
print(f"mean traps per capture sphere: {trap_density * sphere_cm3:.3f}")
print(f"free carrier density: {carrier_density:.0e} cm^-3")
print(f"mean carriers per sphere: {carrier_density * sphere_cm3:.5f}")
print(f"density of one trap per sphere: {1 / sphere_cm3:.2e} cm^-3")
print("no test failed")
```

Output:

```
relative permittivity: 4.0
temperature: 300 K
thermal energy kT: 0.02585 eV
e^2/(4 pi eps0): 1.4400 eV nm
same divided by permittivity: 0.3600 eV nm
capture radius, formula: 13.93 nm
capture radius, force integral: 13.93 nm
capture radius in vacuum: 55.7 nm
radius with 3kT/2 criterion: 9.28 nm
Brownian test: sink 1.5 nm, outer sphere 150 nm
Brownian paths per start: 8000
escape: start/r_c, simulated, formula, formula to infinity
  0.5  0.150  0.148  0.135
  1.0  0.398  0.404  0.368
  2.0  0.664  0.665  0.607
mobility (rough): 20 cm2/Vs
diffusion constant: 0.517 cm2/s
capture rate e mu/eps: 9.048e-06 cm3/s
rate solved, sink 1.5 nm: 9.048e-06 cm3/s
rate solved, sink 10 nm: 1.204e-05 cm3/s
effective mass (rough): 0.5 electron masses
rms thermal speed: 1.65e+07 cm/s
mean free path: 0.94 nm
cross-section from solved rate: 5.48e-13 cm2
disk area pi r_c^2: 6.09e-12 cm2
cross-section / disk area: 0.090
reduced thermal wavelength: 1.40 nm
wavenumber x free path: 0.67
working field: 1.0 MV/cm
breakdown field (rough): 10 MV/cm
saddle distance at working field: 1.90 nm
barrier lowering at working field: 0.379 eV
field putting saddle at r_c: 0.0186 MV/cm
film thickness: 100 nm
attraction at r_c along middle plane / kT: 0.809
capture radius along middle plane: 11.69 nm
capture radius at 400 K: 10.44 nm
optical permittivity (rough): 2.1
radius with optical permittivity: 26.5 nm
diffusion time r_c^2/D: 3.75 ps
lattice vibration energy (rough): 0.06 eV
lattice vibration period: 0.069 ps
trap density: 1e+16 cm^-3
mean traps per capture sphere: 0.113
free carrier density: 1e+14 cm^-3
mean carriers per sphere: 0.00113
density of one trap per sphere: 8.84e+16 cm^-3
no test failed
```
